# Long lifetime and the plasma level at a transparent collector

**The result under comment.** An insulated-gate bipolar transistor of the non-punch-through (NPT) type has a lightly doped n-base between $x=0$, at the thin p-type collector, and $x=W$, at the edge of the depletion layer. The current density $J$ is positive along $+x$, and so are its parts $J_n$ and $J_p$. In the steady state $J=J_n+J_p$ does not depend on $x$. The base holds a neutral plasma with $n=p$, and $p(0)=p_0$, $p(W)=0$. With $b=\mu_n/\mu_p$ and the ambipolar diffusivity $D=2D_nD_p/(D_n+D_p)$, the long-lifetime result is

$$p_0=\frac{D}{2hW}\,(s-1),\qquad s=\sqrt{1+\frac{4bhW^2J}{(1+b)qD^2}} .$$

The injection efficiency is $\gamma=J_p(0)/J=1-qhp_0^2/J$. The comments below fill in the steps and then drop one premise, the long lifetime in the base.

## Comments on the derivation

**On "$J_n(0)=qhp_0^2$".** Let $z$ run from the metal contact, $z=0$, through the collector layer to the junction, $z=d$. Four premises are used there: low injection, so that the hole density equals the acceptor density $N(z)$; a flat hole quasi-Fermi level; no recombination in the layer or the junction; and a constant electron diffusivity $D_E$. The flat hole level fixes the field at $E=(kT/q)\,N'/N$. The electron current is then

$$J_n=qD_E\left(\frac{dn}{dz}+\frac{n}{N}\frac{dN}{dz}\right)=\frac{qD_E}{N}\,\frac{d(nN)}{dz}.$$

Since $J_n$ is constant in the layer, multiplying by $N$ and integrating gives

$$J_n\int_0^d N\,dz=qD_E\left[(nN)_d-(nN)_0\right].$$

Flat quasi-Fermi levels across the junction, with the same intrinsic density $n_i$ on both sides, make $(nN)_d=p_0^2$. An equilibrium contact makes $(nN)_0=n_i^2$, which is dropped beside $p_0^2$. Hence $h=D_E/G$ with the Gummel number $G=\int_0^d N\,dz$. The square comes from the plasma: both factors of the product $np$ rise together.

**On the diffusivity in $h$.** $D_E$ belongs to electrons as minority carriers in the p-layer. $D_n$ belongs to electrons in the plasma of the base and enters through $D$. The two are separate parameters.

**On the factor $b/(1+b)$.** In the base,

$$J_n=q\mu_n pE+qD_n p',\qquad J_p=q\mu_p pE-qD_p p'.$$

Adding the two gives the field,

$$E=\frac{J-q(D_n-D_p)p'}{q(\mu_n+\mu_p)p}.$$

Putting it back, with the Einstein relation for both carriers, leaves

$$J_n=\frac{b}{1+b}J+qDp',\qquad J_p=\frac{1}{1+b}J-qDp'.$$

The density has cancelled from the drift part, so these forms stay finite at $x=W$, where $p=0$ and the field itself diverges.

**On "long lifetime": where it enters.** Nothing so far has used the lifetime in the base. It enters when the slope $p'(0)$ is needed. With recombination at the rate $p/\tau$ and a constant $\tau$, hole continuity reads $dJ_p/dx=-qp/\tau$. With the expression for $J_p$ this becomes

$$p''=\frac{p}{L^2},\qquad L^2=D\tau .$$

Letting $\tau\to\infty$ gives $p''=0$, a straight profile, and $p'(0)=-p_0/W$. Equating the two expressions for $J_n(0)$ then gives

$$hp_0^2+\frac{D}{W}p_0=\frac{b}{1+b}\,\frac{J}{q}.$$

**On the choice of root.** For $J>0$ the product of the two roots is negative, so one root is positive, and this is the $p_0$ stated above. It can also be written

$$p_0=\frac{2bWJ}{(1+b)qD\,(1+s)},\qquad \gamma=1-\frac{b}{1+b}\,\frac{s-1}{s+1}.$$

At low current $s\to1$, so $p_0$ is proportional to $J$ and $\gamma\to1$. At high current $s\to\infty$ and $\gamma\to1/(1+b)$.

## Dropping the assumption

**On the curved profile.** For finite $\tau$ the solution with the same end values is

$$p(x)=p_0\,\frac{\sinh[(W-x)/L]}{\sinh(W/L)},\qquad -p'(0)=\frac{p_0}{L}\coth\frac{W}{L}.$$

The balance at the collector keeps its shape if $W$ is replaced by $\Lambda=L\tanh(W/L)$. The plasma level with recombination is therefore

$$p_0^{(\tau)}=\frac{D}{2h\Lambda}\left[\sqrt{1+\frac{4bh\Lambda^2J}{(1+b)qD^2}}-1\right].$$

**On the first correction.** Expanding the slope for small $W/L$,

$$\frac{W}{L}\coth\frac{W}{L}=1+\frac{W^2}{3L^2}+\dots$$

The coefficient $D/W$ in the quadratic thus grows by the fraction $\varepsilon=W^2/(3L^2)$. Varying the quadratic at fixed $J$ gives

$$\left(2hp_0+\frac{D}{W}\right)\delta p_0+\varepsilon\,\frac{D}{W}\,p_0=0 .$$

Since $s=1+2hp_0W/D$, the first corrections are

$$\boxed{\;\frac{\delta p_0}{p_0}=-\frac{W^2}{3L^2}\,\frac1s,\qquad \delta\gamma=(1-\gamma)\,\frac{2W^2}{3L^2}\,\frac1s\;}$$

The second follows from $1-\gamma\propto p_0^2$ at fixed $J$. Recombination in the base lowers the plasma level and raises the injection efficiency.

**On the divisor $s$.** A steeper slope at the collector calls for more hole current there. At fixed $J$ this leaves less electron current for the collector layer, so $p_0$ has to fall. The quadratic law $qhp_0^2$ resists the fall: its derivative contributes $2hp_0$ beside $D/W$. The larger $s$ is, the more firmly the collector layer sets the plasma level. Because $h=D_E/G$, a larger Gummel number lowers $s$ and lets the lifetime act more strongly on $p_0$.

**On where the recombining holes come from.** To first order the straight profile gives a recombination current $qp_0W/(2\tau)$. With $J$ and $p_0$ both held fixed, the slope at $x=0$ steepens by the fraction $W^2/(3L^2)$, and the slope at $x=W$ flattens by $W^2/(6L^2)$. In currents, $J_p(0)$ rises by $qp_0W/(3\tau)$ and $J_p(W)$ falls by $qp_0W/(6\tau)$. With both held fixed, the collector would thus supply two thirds of the recombining holes, and the hole current leaving at $x=W$ would give up one third. The balance at the collector then requires $p_0$ to readjust at fixed $J$, as in the boxed result. With $J(1-\gamma)=qhp_0^2$ and $s-1=2hp_0W/D$, the collector's share becomes

$$\frac{J\,\delta\gamma}{qp_0W/(2\tau)}=\frac23\left(1-\frac1s\right).$$

**On the high-current limits.** With $W$, $L$ and $h$ fixed, letting $J\to\infty$ gives

$$p_0^{(\tau)}\to\sqrt{\frac{bJ}{(1+b)qh}},\qquad \gamma\to\frac1{1+b}.$$

Neither limit contains $\Lambda$. The square-root law and the limiting efficiency therefore do not need the long lifetime. What does depend on it is the approach to the limit,

$$\gamma-\frac1{1+b}=\frac{qDp_0^{(\tau)}}{\Lambda J},$$

which falls as $J^{-1/2}$.

## Size for a boron dose of 10¹³ cm$^{-2}$

**On the inputs.** Take a model silicon NPT structure at 300 K in which the whole boron dose acts as ionised acceptors, so that $G$ equals the dose. The other parameters are assumed: $\mu_n=1200$ and $\mu_p=400$ cm$^2$/(V s) in the plasma, $D_E=5$ cm$^2$/s in the collector layer, $W=0.018$ cm and $\tau=5 \times 10^{-5}$ s. They give

- $b=3.00$ and $D=15.5$ cm$^2$/s,
- $h=5.00 \times 10^{-13}$ cm$^4$/s,
- $L=0.0278$ cm, hence $W/L=0.646$ and $W^2/(3L^2)=0.139$.

**On the result.** In the table $p_0$ and $\gamma$ are the long-lifetime values. "First order" is the boxed correction, and "full" uses $\Lambda$ without expansion.

| $J$ (A/cm$^2$) | $s$ | $p_0$ (cm$^{-3}$) | $\gamma$ | fall of $p_0$, first order (%) | fall of $p_0$, full (%) | rise of $\gamma$, first order |
|---|---|---|---|---|---|---|
| 1 | 3.69 | 2.32 × 10¹⁵ | 0.570 | 3.77 | 3.59 | 0.0325 |
| 10 | 11.3 | 8.85 × 10¹⁵ | 0.372 | 1.24 | 1.19 | 0.0155 |
| 100 | 35.5 | 2.97 × 10¹⁶ | 0.291 | 0.392 | 0.381 | 0.00556 |

At 100 A/cm$^2$ the correction to $p_0$ is below one percent, although the base is more than half a diffusion length wide. The slope term alone changes by 13.9 % to first order, and division by $s$ reduces this to 0.392 %. The recombination current, estimated from the straight profile, is 0.858 % of $J$. The limiting efficiency of this model is $1/(1+b)=0.250$, and the long-lifetime value at the same current still lies above it by 0.0411.

**On what "long" has to mean.** For the plasma level, the first-order test of a long lifetime is that $W^2/(3L^2s)$ be small. The stored plasma is a stricter judge. Its number per area is

$$\int_0^W p\,dx=p_0^{(\tau)}L\tanh\frac{W}{2L},$$

and its first relative correction is

$$-\frac{W^2}{L^2}\left(\frac1{12}+\frac1{3s}\right).$$

The first term comes from the sag of the profile, the second from the fall of $p_0$. The sag does not fade with current. The correction to the stored plasma exceeds that to $p_0$ by the factor $1+s/4$, which is 9.88 at 100 A/cm$^2$. There the stored plasma falls by 3.87 % to first order and by 3.71 % with the full expressions. In this model structure one lifetime can thus count as long for the plasma level at a one-percent tolerance and fail the same tolerance for the stored charge.